**End charges that stop the divergence of a polar slab**

Planes of charge −σ and +σ alternate with spacing R1 inside a bilayer and R2 between bilayers, and the slab is cut into whole bilayers. The potential step stays bounded with thickness when both outermost planes are scaled by the fixed factor R2/(R1+R2). The program sums the potentials of the sheets, finds the required charge by root search and asserts that it agrees with this formula for several pairs of spacings. It also asserts the remaining dipole, the zero-dipole factor at finite thickness, the effect of adsorbate height, the supercell field and the external charge in a simple bond model. A lattice sum for point ions in zincblende asserts that the field at an interior ion vanishes at the factor 3/4. For rough ZnO values the factor is 0.765, and each face must lose 0.469 e per surface cell. The output shows an unscreened step that grows by 24.1 V per bilayer with unaltered ends and stays at 18.5 V after compensation. It also gives the sizes of screening, covalency, lateral structure, free carriers and coverage errors.

## Verification by program

```python
"""Polar slab of alternating charged planes: which end charge stops the divergence?

Result under test: planes -s, +s, -s, +s, ... with spacing R1 inside a bilayer
and R2 between bilayers, cut into whole bilayers. If both outermost planes are
scaled by the same factor at every thickness, the potential step across the
slab stays bounded only for
    factor = R2 / (R1 + R2).
Symbols: Z = plane charge in units of e per surface cell, A = cell area,
w = charge (e per cell) added to the bottom plane and taken from the top plane,
so factor = 1 - w/Z. Lengths in nm, potentials in V.
The ZnO-like inputs are rough typical values.
"""
import numpy as np
from scipy.constants import e, epsilon_0, k as k_B, pi
from scipy.optimize import brentq

# ---------------------------------------------------------------- inputs
a = 0.325                 # surface lattice constant, nm
R1, R2 = 0.061, 0.199     # spacings, nm
Z = 2.0                   # formal charge per plane and cell
gap = 3.4                 # band gap, eV
eps_el, eps_st = 3.7, 8.5 # electronic and static relative permittivity
breakdown = 3.0           # rough breakdown field, MV/cm
carriers = 1e18           # free carriers, cm^-3
T = 450.0                 # growth temperature, K
x_bond = 0.2              # electrons moved per bond, anion to cation
R = R1 + R2
A = np.sqrt(3) / 2 * a**2                   # nm^2
K = e / (epsilon_0 * A * 1e-18) * 1e-9      # V/nm for one e per cell


def slab(N, r1, r2, w=0.0, x=0.0):
    """Positions and charges of N bilayers; x electrons moved along each bond."""
    z = np.array([b * (r1 + r2) + s for b in range(N) for s in (0.0, r1)])
    q = np.tile([-Z, Z], N)
    q[0::2] += 3 * x          # three bonds inside the bilayer
    q[1::2] -= 3 * x
    q[1:-1:2] -= x            # one bond to the next bilayer
    q[2::2] += x
    q[0] += w
    q[-1] -= w
    return z, q


def step(z, q):
    """Potential above minus potential below, summed sheet by sheet (V)."""
    def phi(p):
        return -K / 2 * np.sum(q * np.abs(p - z))
    return phi(z.max() + 1.0) - phi(z.min() - 1.0)


def growth(w, r1, r2, x=0.0, N=7):
    return step(*slab(N + 1, r1, r2, w, x)) - step(*slab(N, r1, r2, w, x))


# ------------------------------------------- scaling factor by root search
for r1, r2 in [(R1, R2), (R2, R1), (0.1, 0.1), (0.05, 0.31)]:
    root = brentq(growth, -5, 5, args=(r1, r2), xtol=1e-13)
    assert abs((1 - root / Z) - r2 / (r1 + r2)) < 1e-9
factor = R2 / R
w_rigid = Z * (1 - factor)

# ------------------------------------------- steps against thickness
sizes = [1, 2, 5, 10, 20]
bare = [step(*slab(N, R1, R2)) for N in sizes]
fixed = [step(*slab(N, R1, R2, w_rigid)) for N in sizes]
assert np.allclose(bare, [N * K * Z * R1 for N in sizes], rtol=1e-9)
assert np.allclose(fixed, K * Z * R1 * R2 / R, rtol=1e-8)

# ------------------------------------------- exactly zero dipole, finite slab
zero_factor = {}
for N in [2, 10, 100]:
    root = brentq(lambda w: step(*slab(N, R1, R2, w)), -5, 5, xtol=1e-13)
    zero_factor[N] = 1 - root / Z
    formula = (N - 1) * R2 / (N * R1 + (N - 1) * R2)
    assert abs(zero_factor[N] - formula) < 1e-8


# ------------------------------------------- compensating charge on adsorbates
def adsorbed_step(N, w, h_low, h_high):
    z, q = slab(N, R1, R2)
    z = np.concatenate(([z[0] - h_low], z, [z[-1] + h_high]))
    q = np.concatenate(([w], q, [-w]))
    return step(z, q)


root = brentq(lambda w: adsorbed_step(9, w, 0.1, 0.19)
              - adsorbed_step(8, w, 0.1, 0.19), -5, 5, xtol=1e-13)
assert abs(root - w_rigid) < 1e-9
for N in [3, 12]:
    expected = K * (Z * R1 * R2 / R - w_rigid * (0.1 + 0.19))
    assert abs(adsorbed_step(N, w_rigid, 0.1, 0.19) - expected) < 1e-7

# ------------------------------------------- periodic supercell, Fourier series
cell = 4.0
z_s, q_s = slab(6, R1, R2, w_rigid)
kn = 2 * pi * np.arange(1, 20001) / cell


def periodic_phi(p):
    return K / cell * sum(qi * np.sum(2 * np.cos(kn * (p - zi)) / kn**2)
                          for zi, qi in zip(z_s, q_s))


vacuum_field = -(periodic_phi(3.2) - periodic_phi(2.2))     # over 1 nm
assert abs(vacuum_field / (K * Z * R1 * R2 / R / cell) - 1) < 1e-3


# ------------------------------------------- point ions: zincblende (111)
def ion_site_field(scale, cation=True, N=14):
    """Field at an interior ion, in units of (plane charge)/epsilon_0; a = 1."""
    r1, r2 = np.sqrt(6) / 12, np.sqrt(6) / 4
    h, m = np.meshgrid(np.arange(-20, 21), np.arange(-20, 21))
    keep = (h != 0) | (m != 0)
    h, m = h[keep], m[keep]
    G = 4 * pi / np.sqrt(3) * np.sqrt(h**2 + m**2 - h * m)
    ions = []
    for b in range(N):
        ions.append([b * (r1 + r2), b - 1, -1.0])
        ions.append([b * (r1 + r2) + r1, b, 1.0])
    ions[0][2] *= scale
    ions[-1][2] *= scale
    site = ions[N + 1] if cation else ions[N]
    total = 0.0
    for z, shift, q in ions:
        d = site[0] - z
        phase = 2 * pi * (h + m) * (site[1] - shift) / 3
        lateral = np.sum(np.cos(phase) * np.exp(-G * abs(d)))
        total += q / 2 * np.sign(d) * (1 + lateral)
    return total


site_scaled = ion_site_field(0.75)
site_bare = ion_site_field(1.0)
assert abs(site_scaled) < 1e-8 and abs(ion_site_field(0.75, False)) < 1e-8
assert abs(site_bare + 0.25) < 1e-8

# ------------------------------------------- covalent charge transfer
for r1, r2 in [(R1, R2), (0.065, 0.195)]:
    for x in [0.0, 0.1, x_bond]:
        root = brentq(growth, -5, 5, args=(r1, r2, x), xtol=1e-13)
        assert abs(root - (Z * r1 + x * (r2 - 3 * r1)) / (r1 + r2)) < 1e-9
        outer = -slab(7, r1, r2, root, x)[1][0]
        assert abs(outer - (Z - 4 * x) * r2 / (r1 + r2)) < 1e-9
        if abs(r2 - 3 * r1) < 1e-12:
            assert abs(root - Z / 4) < 1e-9
w_covalent = brentq(growth, -5, 5, args=(R1, R2, x_bond), xtol=1e-13)
w_ideal = brentq(growth, -5, 5, args=(R / 4, 3 * R / 4, x_bond), xtol=1e-13)

# ------------------------------------------- lateral ripple of half coverage
# Unit charges on every second close-packed row: rectangular cell a by sqrt(3) a.
G_row = 2 * pi / (np.sqrt(3) * a)


def ripple(depth):
    return K / (2 * G_row) * np.exp(-G_row * depth)


X, Y = np.meshgrid(a * np.arange(-130, 131), np.sqrt(3) * a * np.arange(-75, 76))
y_half = np.sqrt(3) * a / 2
weight = np.exp(-(X**2 + (Y - y_half / 2)**2) / (30 * a)**2)
depth = 2 * R
coulomb = e / (4 * pi * epsilon_0) * 1e9                    # V nm
on_row = np.sum(weight / np.sqrt(X**2 + Y**2 + depth**2))
off_row = np.sum(weight / np.sqrt(X**2 + (Y - y_half)**2 + depth**2))
# 1 percent: shorter lateral waves and the smooth cutoff are left out
assert abs(coulomb * (on_row - off_row) / (2 * ripple(depth)) - 1) < 0.01

# ------------------------------------------- sizes of neglected effects
to_uC = e / (A * 1e-14) * 1e6               # e per cell -> uC/cm^2
field_bare = K * Z * R1 / R                 # V/nm, no screening
field_scr = field_bare / eps_el
L = 10 * R
half_field = K * (0.5 - w_rigid) / eps_el   # V/nm
carrier_charge = carriers * e * L * 1e-7 * 1e6
coverage_volt = K * 0.01 / eps_st * L
thermal = k_B * T / e
assert field_scr * 10 > breakdown and gap / field_scr < R
assert carrier_charge < 0.01 * w_rigid * to_uC and coverage_volt > thermal

# ------------------------------------------- output
print(f"input a = {a:.3f} nm, R1 = {R1:.3f} nm, R2 = {R2:.3f} nm")
print(f"input formal charge = {Z:.0f} e per cell")
print(f"input gap = {gap} eV, breakdown (rough) = {breakdown} MV/cm")
print(f"input permittivity: electronic {eps_el}, static {eps_st}")
print(f"input carriers = {carriers:.0e} cm^-3, T = {T:.0f} K")
print(f"cell area = {A:.5f} nm^2")
print(f"plane charge = {Z * to_uC:.1f} uC/cm^2")
print(f"scaling factor R2/(R1+R2) = {factor:.4f}")
print(f"factor if R2 is outermost = {R1 / R:.4f}")
print(f"charge removed per face = {w_rigid:.4f} e per cell")
print(f"charge removed per face = {w_rigid * to_uC:.1f} uC/cm^2")
print("bilayers, step unaltered (V), step compensated (V):")
for N, b, f in zip(sizes, bare, fixed):
    print(f"  {N:3d}  {b:8.2f}  {f:7.2f}")
for N, f in zero_factor.items():
    print(f"zero-dipole factor, {N} bilayers = {f:.4f}")
print(f"supercell length = {cell:.1f} nm")
print(f"supercell vacuum field, unscreened = {vacuum_field * 10:.1f} MV/cm")
print(f"zincblende ion field, factor 3/4: {abs(site_scaled):.1e} sigma/eps0")
print(f"zincblende ion field, unaltered: {site_bare:.4f} sigma/eps0")
print(f"unaltered mean field, unscreened = {field_bare * 10:.0f} MV/cm")
print(f"unaltered mean field, screened = {field_scr * 10:.0f} MV/cm")
print(f"thickness where drop = gap: {gap / field_scr:.3f} nm")
print(f"bilayer repeat R1+R2 = {R:.3f} nm")
print(f"electrons moved per bond = {x_bond:.1f}")
print(f"net plane charge then = {Z - 4 * x_bond:.2f} e per cell")
print(f"external charge then = {w_covalent:.4f} e per cell")
print(f"external charge, ideal spacings = {w_ideal:.4f} e per cell")
print(f"half-monolayer excess = {0.5 - w_rigid:.4f} e per cell")
print(f"field from that excess, screened = {half_field * 10:.1f} MV/cm")
print(f"thickness where its drop = gap: {gap / half_field:.2f} nm")
for n in (1, 2, 3):
    print(f"row ripple at depth {n * R:.2f} nm = {ripple(n * R):.4f} V")
print(f"ten bilayer repeats = {L:.2f} nm")
print(f"all free carriers in it = {carrier_charge:.4f} uC/cm^2")
print(f"voltage inside the film from 0.01 ML coverage error = {coverage_volt:.2f} V")
print(f"thermal voltage kT/e = {thermal:.4f} V")
print("done: every assertion held")
```

Running it gives:

```
input a = 0.325 nm, R1 = 0.061 nm, R2 = 0.199 nm
input formal charge = 2 e per cell
input gap = 3.4 eV, breakdown (rough) = 3.0 MV/cm
input permittivity: electronic 3.7, static 8.5
input carriers = 1e+18 cm^-3, T = 450 K
cell area = 0.09147 nm^2
plane charge = 350.3 uC/cm^2
scaling factor R2/(R1+R2) = 0.7654
factor if R2 is outermost = 0.2346
charge removed per face = 0.4692 e per cell
charge removed per face = 82.2 uC/cm^2
bilayers, step unaltered (V), step compensated (V):
    1     24.13    18.47
    2     48.27    18.47
    5    120.67    18.47
   10    241.34    18.47
   20    482.67    18.47
zero-dipole factor, 2 bilayers = 0.6199
zero-dipole factor, 10 bilayers = 0.7459
zero-dipole factor, 100 bilayers = 0.7636
supercell length = 4.0 nm
supercell vacuum field, unscreened = 46.2 MV/cm
zincblende ion field, factor 3/4: 1.5e-14 sigma/eps0
zincblende ion field, unaltered: -0.2500 sigma/eps0
unaltered mean field, unscreened = 928 MV/cm
unaltered mean field, screened = 251 MV/cm
thickness where drop = gap: 0.136 nm
bilayer repeat R1+R2 = 0.260 nm
electrons moved per bond = 0.2
net plane charge then = 1.20 e per cell
external charge then = 0.4815 e per cell
external charge, ideal spacings = 0.5000 e per cell
half-monolayer excess = 0.0308 e per cell
field from that excess, screened = 16.5 MV/cm
thickness where its drop = gap: 2.07 nm
row ripple at depth 0.26 nm = 0.4866 V
row ripple at depth 0.52 nm = 0.0267 V
row ripple at depth 0.78 nm = 0.0015 V
ten bilayer repeats = 2.60 nm
all free carriers in it = 0.0417 uC/cm^2
voltage inside the film from 0.01 ML coverage error = 0.61 V
thermal voltage kT/e = 0.0388 V
done: every assertion held
```
